Linear extrapolation of defect levels to the measured band gap: native defects in SnO₂

1. The question and the conventions

A defect calculation that gives too small a band gap leaves open where a defect level belongs in the measured gap. Two calculations with different gaps give an answer if level and gap move together along a straight line. This tutorial derives the rule twice and shows how it magnifies errors in its inputs.

All energies are measured from the valence band maximum (VBM) of the same calculation, and the conduction band minimum (CBM) then lies at the gap energy. The symbols are:

E₁, E₂: band gaps from calculations 1 and 2, with E₁ ≠ E₂
Eₓ: the measured band gap, which is the target
ε₁, ε₂: the defect level from calculations 1 and 2
εₓ: the level extrapolated to the target gap
r = (Eₓ − E₂)/(E₂ − E₁): the gap ratio

The level is a charge transition level. Let F(q) be the formation energy of the defect in charge state q when the Fermi energy is at the VBM. At Fermi energy μ the formation energy is F(q) + qμ. Setting the values for q and q′ equal gives

ε(q/q′) = [F(q) − F(q′)]/(q′ − q).

If both formation energies are linear in a parameter of the calculation, so is the level.

The result to be derived is

εₓ = ε₂ + (ε₂ − ε₁)(Eₓ − E₂)/(E₂ − E₁) = (1 + r)ε₂ − rε₁.

If the two input levels carry uncorrelated errors of zero mean and equal standard deviation s, and the gaps carry none, the standard deviation of εₓ is

σ = s √[(1 + r)² + r²].

2. First derivation: eliminate the parameter

Let λ be the parameter that distinguishes the calculations. For a pair made of the local density approximation (LDA) and LDA+U, λ is the Hubbard energy U, with λ₁ = 0 for plain LDA. The premise is that gap and level are both linear in λ:

E(λ) = E₁ + α(λ − λ₁), with α ≠ 0
ε(λ) = ε₁ + β(λ − λ₁)

Step 1. Calculation 2 fixes the two slopes:

α = (E₂ − E₁)/(λ₂ − λ₁)
β = (ε₂ − ε₁)/(λ₂ − λ₁)

Step 2. The gap reaches the target at λₓ, where E(λₓ) = Eₓ. Hence

λₓ − λ₁ = (Eₓ − E₁)/α = (λ₂ − λ₁)(Eₓ − E₁)/(E₂ − E₁).

Because Eₓ − E₁ = (Eₓ − E₂) + (E₂ − E₁), the last fraction equals 1 + r. The parameter must therefore travel 1 + r times the distance between the two calculations.

Step 3. The level at λₓ is

εₓ = ε₁ + β(λₓ − λ₁) = ε₁ + (1 + r)(ε₂ − ε₁) = ε₂ + r(ε₂ − ε₁).

The parameter has dropped out, and inserting r gives the stated rule.

Step 4. Let the input levels be wrong by δ₁ and δ₂. The rule is linear in the levels, so the error of its result is

δₓ = (1 + r)δ₂ − rδ₁.

Squaring and averaging gives

⟨δₓ²⟩ = (1 + r)²⟨δ₂²⟩ + r²⟨δ₁²⟩ − 2r(1 + r)⟨δ₁δ₂⟩.

For uncorrelated errors the last average is zero. With ⟨δ₁²⟩ = ⟨δ₂²⟩ = s², the square root is the stated σ.

3. Second derivation: find the weights from two test levels

This route uses no parameter. Its premise is that the level consists of a fixed height above the VBM and a part proportional to the gap:

ε = c + κE,

with the same c and κ in both calculations and at the target.

Step 1. Seek a rule εₓ = w₁ε₁ + w₂ε₂ whose weights depend on the gaps alone and which holds for every c and κ. Inserting the premise gives

w₁ε₁ + w₂ε₂ = c(w₁ + w₂) + κ(w₁E₁ + w₂E₂).

This must equal c + κEₓ for every c and κ, which requires

w₁ + w₂ = 1
w₁E₁ + w₂E₂ = Eₓ

The first condition says that a level at fixed height above the VBM stays at that height. The second says that a level attached to the CBM arrives at the measured gap.

Step 2. Substituting w₁ = 1 − w₂ into the second condition gives

w₂ = (Eₓ − E₁)/(E₂ − E₁) = 1 + r
w₁ = −r

These weights reproduce the stated rule.

Step 3. For the uncertainty, replace the two levels by their mean m = (ε₁ + ε₂)/2 and their difference d = ε₂ − ε₁. Since ε₂ = m + d/2, the rule becomes

εₓ = m + (r + 1/2)d.

The covariance of m and d is half the difference between the variances of ε₂ and ε₁, which is zero for equal variances. For uncorrelated input errors, m has variance s²/2 and d has variance 2s². The variances of the two terms add:

σ² = s²/2 + 2s²(r + 1/2)² = s²(1 + 2r + 2r²) = s²[(1 + r)² + r²].

This form shows that the uncertainty is smallest at r = −1/2, where the target lies midway between the two computed gaps.

4. What each route assumes

The first route assumes that one parameter controls both calculations, that gap and level are linear in it from λ₁ through λ₂ to λₓ, and that the gap has a nonzero slope.

The second route assumes that the level is linear in the gap. The first premise implies the second, but the converse does not hold: if gap and level are both linear in λ², the second route applies and the first, written in λ, does not.

For the uncertainty, both routes assume error-free gaps and level errors with zero mean, equal variance and no correlation. Neither route needs a Gaussian distribution.

Reading εₓ as the level of the real defect takes one more premise: the line must pass through the real crystal's pair of gap and level. Matching the gap does not prove this.

5. Worked example for SnO₂

The measured gap of SnO₂ is Eₓ = 3.73 eV (compiled by Miglio, 2020). The rest of the input describes a model native donor with assumed values:

Calculation 1: gap 1.0 eV, level 0.7 eV
Calculation 2: gap 1.8 eV, level 1.3 eV
Standard deviation of each level: 0.05 eV

Step 1. The gap ratio is r = 2.41.

Step 2. The weights are 1 + r = 3.41 for calculation 2 and −r = −2.41 for calculation 1.

Step 3. The extrapolated level is εₓ = 2.75 eV above the VBM, or 0.983 eV below the CBM.

Step 4. The amplification factor is σ/s = 4.18, so the standard deviation of the result is 0.209 eV.

If the pair is LDA and LDA+U, the rule evaluates the line at 3.41 times the U of calculation 2. These results belong to the model donor.

6. Choosing the second calculation

For r ≥ 0 the amplification grows with r. The share of the gap error that calculation 2 removes is (E₂ − E₁)/(Eₓ − E₁) = 1/(1 + r). If each input error is bounded by s in magnitude, the largest possible error of the result is (1 + 2r)s, reached when the two errors have opposite signs and full size.

r | share removed | σ/s | largest error/s
0 | 1 | 1 | 1
1/2 | 2/3 | 1.58 | 2
1 | 1/2 | 2.24 | 3
2 | 1/3 | 3.61 | 5
4 | 1/5 | 6.40 | 9

A limit A ≥ 1 on the amplification turns into a condition on the second gap. Solving 1 + 2r + 2r² = A² for the nonnegative root gives

1 + r = [1 + √(2A² − 1)]/2.

For E₁ < E₂ ≤ Eₓ, the second gap must therefore satisfy

E₂ ≥ E₁ + 2(Eₓ − E₁)/[1 + √(2A² − 1)].

With A = 2 and the first gap of the example, calculation 2 needs a gap of at least 2.50 eV.

7. Shared errors, alignment and the target gap

Let the two level errors have correlation coefficient ρ. Then ⟨δ₁δ₂⟩ = ρs², and the averaged square in section 2 becomes

σ² = s²[(1 + r)² + r² − 2ρr(1 + r)].

For r > 0, a positive correlation reduces the uncertainty. With an assumed ρ = 0.8, the example's standard deviation falls to 0.104 eV.

A finite-size error δ that is equal in both calculations shifts εₓ by (1 + r)δ − rδ = δ, without amplification. A potential-alignment error δ in calculation 2 alone shifts it by (1 + r)δ. In the example, each 10 meV of such misalignment (an assumed size) moves the result by 34.1 meV.

The choice of band edge does not alter the answer. Measured from the CBM, the levels are ε₁ − E₁ and ε₂ − E₂. The same weights give εₓ − Eₓ, which is the same level measured from the CBM at the target.

An error Δ in the target gap shifts εₓ by κΔ, where κ = (ε₂ − ε₁)/(E₂ − E₁). In the example κ = 0.750.

8. Testing the straight line with a third calculation

Two points cannot reveal curvature. Suppose that the level has a quadratic term:

ε = c + κ₀E + γE².

The difference between this curve and the line through points 1 and 2 is quadratic in E, vanishes at E₁ and E₂, and has leading coefficient γ. At the target it is therefore

γ(Eₓ − E₁)(Eₓ − E₂).

A third calculation with gap E₃, different from E₁ and E₂, measures the deviation D₃ of its level from the line. Since D₃ = γ(E₃ − E₁)(E₃ − E₂), the deviation at the target is

Dₓ = D₃ (Eₓ − E₁)(Eₓ − E₂)/[(E₃ − E₁)(E₃ − E₂)].

For the model donor, take an assumed third gap of 2.4 eV and an assumed deviation of 0.02 eV. The factor multiplying D₃ is 6.27, and the level at the target moves by 0.125 eV, to 2.87 eV. Under the quadratic premise, this shift is the correction to add to the straight-line result.

9. Procedure

1. Express both levels relative to the VBM of their own calculation.
2. Compute r from the two calculated gaps and the measured gap.
3. Form εₓ = (1 + r)ε₂ − rε₁.
4. Multiply the standard deviation of one input level by √[(1 + r)² + r²] if the errors are uncorrelated with equal variance, or use the formula with ρ if they are correlated.
5. Use a third calculation to obtain Dₓ under the quadratic premise.
6. Report εₓ together with r, σ and Dₓ.